# Why the Highest Image Climbs: Saddle Convergence in the Nudged Elastic Band

A band of five moving images is relaxed between two minima of a model potential until no band force exceeds \(10^{-9}\) eV/nm. Its highest image then lies 0.0213 eV below the saddle, and the gradient of the potential there is still 2.15 eV/nm. The calculation has converged, but not to the barrier. At 1000 K the error multiplies a hop rate by 1.28. Finding which part of the force permits it also shows how to remove it.

## The potential and the ordinary band

The model describes an interstitial atom hopping between two neighbouring tetrahedral sites of a zincblende crystal. Its position along the hop is \(x\). The ring of host atoms through which it passes opens by \(y\), a normalized collective displacement (the root of the summed squares of the atomic displacements). With \(u=x/L\),

\[
V=U(u)+\tfrac12K[y-b(x)]^2,\qquad b=h(1-u^2),
\]
\[
U=A\left(\frac{u^4}{4}-\frac{u_su^3}{3}-\frac{u^2}{2}+u_su\right).
\]

The parameters are \(A=2.0\) eV, \(u_s=0.2\), \(K=700\) eV/nm² and \(h=0.04\) nm. The half hop length is \(L=\sqrt3\,a/8=0.1223\) nm for a lattice constant \(a=0.565\) nm.

The stationary points can be found by hand. Setting \(\partial V/\partial y=K(y-b)=0\) gives \(y=b\), and \(\partial V/\partial x=0\) then reduces to

\[
\frac{dU}{du}=A(u^2-1)(u-u_s)=0 .
\]

The minima are at \(u=\pm1\), \(y=0\), and the saddle is at \(u=u_s\), that is, at \((0.02447,\,0.03840)\) nm. Since \(U(-1)=-A(1/4+2u_s/3)\) and \(U(u_s)=A(u_s^2/2-u_s^4/12)\), the barrier from the left is

\[
E_b=A\left(\frac14+\frac{2u_s}{3}+\frac{u_s^2}{2}-\frac{u_s^4}{12}\right)=0.8064\ \text{eV},
\]

or 0.02964 hartree. A separate calculation on a grid, which raises an energy level until the region below it joins the two wells, also gives 0.8064 eV.

Let the images be \(\mathbf r_i\), with fixed ends at the minima. Write \(\mathbf g=\nabla V\), let \(\boldsymbol\tau\) be the unit tangent at an image, and let \(d_\pm\) be the distances to the next and previous images. The ordinary nudged elastic band moves each image by \(\alpha\mathbf F\), where

\[
\mathbf F=-\mathbf g+(\mathbf g\cdot\boldsymbol\tau)\boldsymbol\tau+k_s(d_+-d_-)\boldsymbol\tau .
\]

The first two terms leave the true force perpendicular to the estimated tangent, which draws the band close to the path. A small offset can remain because the tangent comes from a few separate images. The spring acts along the tangent, so it sets the spacing without pulling the band across a bend. Here \(k_s=200\) eV/nm² and \(\alpha=0.0008\) nm²/eV.

The tangent is taken towards the neighbour of higher energy. With \(\boldsymbol\Delta_+=\mathbf r_{i+1}-\mathbf r_i\) and \(\boldsymbol\Delta_-=\mathbf r_i-\mathbf r_{i-1}\), it is parallel to \(\boldsymbol\Delta_+\) where the energy rises along the band and to \(\boldsymbol\Delta_-\) where it falls. At an energy maximum or minimum of the band it is parallel to \(w_+\boldsymbol\Delta_++w_-\boldsymbol\Delta_-\). The weights are the larger and the smaller of \(|V_{i+1}-V_i|\) and \(|V_{i-1}-V_i|\), the larger going to the side whose neighbour is higher. When an image stops being an extremum the smaller weight passes through zero, so the tangent does not jump.

## What the ordinary band leaves undetermined

The two parts of \(\mathbf F=0\) are

\[
\mathbf g-(\mathbf g\cdot\boldsymbol\tau)\boldsymbol\tau=0,\qquad d_+=d_- .
\]

Neither restricts the value of \(\mathbf g\cdot\boldsymbol\tau\), the slope along the path. The projection deleted it, and the spring replaced it by a condition on spacing. A saddle needs this slope to vanish, but an image lands there only if equal spacing happens to put it there.

In the example the highest image stops at \((0.04323,\,0.03537)\) nm, a distance \(s=0.0190\) nm from the saddle. The Hessian \(H\) at the saddle, where \(y=b\), has the elements

\[
H_{xx}=\frac{A(u_s^2-1)}{L^2}+K\left(\frac{db}{dx}\right)^2,\quad
H_{xy}=-K\frac{db}{dx},\quad H_{yy}=K .
\]

These are \(-116.3\), 91.6 and 700 eV/nm², and the eigenvalues are \(\lambda_-=-126.5\) and \(\lambda_+=710.1\) eV/nm². For a displacement along the unstable eigenvector the energy error is, to second order,

\[
V-V_s\approx-\tfrac12|\lambda_-|s^2=-0.0228\ \text{eV}.
\]

The actual error is \(-0.0213\) eV. Most of the difference comes from higher terms of \(U\). With \(\delta=u-u_s=0.153\), the cubic term \(\tfrac23Au_s\delta^3\) adds about 0.0010 eV and the quartic term \(\tfrac14A\delta^4\) about 0.0003 eV.

More images reduce the largest possible error, but the actual error depends on where the images fall and can rise when one is added: four moving images fall short by only 0.0002 eV, five by 0.0213 eV. Errors are relative to the saddle energy:

| Moving images | Ordinary band error (eV) |
|---|---|
| 3 | −0.0401 |
| 5 | −0.0213 |
| 7 | −0.0040 |
| 9 | −0.0001 |

For spacing \(d\), some image lies within about \(d/2\) of the saddle, so the quadratic estimate allows an error up to roughly \(|\lambda_-|d^2/8\). The path is about 0.26 nm long. Nine moving images make ten intervals of 0.026 nm and could therefore err by about 0.011 eV. The much smaller value in the table reflects a favourable position, not a convergence law.

## Two half-measures

One remedy is to release the highest image from its springs and change nothing else. Its force is then \(-\mathbf g+(\mathbf g\cdot\boldsymbol\tau)\boldsymbol\tau\), which vanishes wherever the gradient is parallel to the tangent. The image in the example already satisfies this, so it stays where it is. Nothing drives it uphill.

The other remedy is to reverse the true force along the tangent but keep the spring. Reversal replaces the component \(-\mathbf g\cdot\boldsymbol\tau\) by \(+\mathbf g\cdot\boldsymbol\tau\), so the image is driven uphill. Equilibrium along the tangent now requires

\[
\mathbf g\cdot\boldsymbol\tau=-k_s(d_+-d_-).
\]

The slope vanishes only if the springs happen to balance at the saddle. The size of the compromise can be estimated. Let \(S\) be the offset of the ordinary image and \(s\) the new offset. There are four intervals on the left of the image and two on the right. Moving it left by \(S-s\) shortens each left interval by \((S-s)/4\) and lengthens each right one by \((S-s)/2\), so \(d_+-d_-=\tfrac34(S-s)\). Near the saddle \(\mathbf g\cdot\boldsymbol\tau\approx-|\lambda_-|s\), and hence

\[
|\lambda_-|s=\tfrac34k_s(S-s)
\quad\Rightarrow\quad
s=\frac{\tfrac34k_s}{\tfrac34k_s+|\lambda_-|}\,S .
\]

With \(\tfrac34k_s=150\) eV/nm² and \(S=0.0190\) nm this gives \(s=0.0103\) nm. The relaxed band has \(s=0.0105\) nm and an energy error of \(-0.0068\) eV. The offset vanishes as the spring on this image is weakened to zero, which points to removing it altogether.

## The climbing force

Both changes together give

\[
\mathbf F=-\mathbf g+2(\mathbf g\cdot\boldsymbol\tau)\boldsymbol\tau=-R\mathbf g,\qquad R=I-2\boldsymbol\tau\boldsymbol\tau^T .
\]

The factor 2 has a plain origin: one unit cancels the downhill component and the second puts an equal uphill component in its place. Since \(\boldsymbol\tau^T\boldsymbol\tau=1\),

\[
R^2=I-4\boldsymbol\tau\boldsymbol\tau^T+4\boldsymbol\tau(\boldsymbol\tau^T\boldsymbol\tau)\boldsymbol\tau^T=I .
\]

As \(R\) is also symmetric, \(|\mathbf F|^2=\mathbf g^TR^2\mathbf g=|\mathbf g|^2\). The climbing force vanishes only at a stationary point of \(V\), whatever the tangent is. An inaccurate tangent can spoil the approach, but it cannot shift the point of rest.

At the ordinary band's highest image \(\mathbf g=(-2.1357,\,0.2554)\) eV/nm and \(\boldsymbol\tau=(0.9929,\,-0.1187)\), so \(\mathbf g\cdot\boldsymbol\tau=-2.1509\) eV/nm. The components of the climbing force are

\[
F_x=2.1357+2(-2.1509)(0.9929)=-2.136\ \text{eV/nm},
\]
\[
F_y=-0.2554+2(-2.1509)(-0.1187)=0.255\ \text{eV/nm}.
\]

The force equals \(+\mathbf g\), because the ordinary band has already removed the perpendicular part. The first step moves the image by \(\alpha F_x=-0.0017\) nm in \(x\), towards the saddle.

## When the saddle attracts

A zero of the force need not attract. Displace the band slightly from a state whose climbing image is at the saddle. That image's force changes by

\[
\delta\mathbf F=-RH\,\delta\mathbf r-(\delta R)\,\mathbf g .
\]

Neighbouring images enter through \(\delta R\), since they help to define the tangent. But \(\mathbf g=0\) at the saddle, so the second term vanishes. To first order the climbing image ignores its neighbours, while they still respond to it. Its stability is therefore decided by \(RH\) alone, and the other images need a stable band of their own. Central differences of all the forces in the five-image band give neighbour couplings below \(10^{-9}\) eV/nm² for the climbing image. All eigenvalues of the full force Jacobian have negative real parts, so this band is stable for small steps.

Let \(\mathbf e\) be the unit unstable eigenvector of an index-one saddle, a stationary point with one negative and no zero curvature. Let \(\theta\) be the acute angle between \(\mathbf e\) and the line of \(\boldsymbol\tau\). Define \(S_e=I-2\mathbf e\mathbf e^T\), which changes the sign of the unstable component. Then \(H=S_e|H|\), where \(|H|\) has the same eigenvectors as \(H\) and the absolute values of its eigenvalues, and

\[
RH=RS_e|H|=Q|H|,\qquad Q=RS_e .
\]

In the plane of \(\mathbf e\) and \(\boldsymbol\tau\), with \(\mathbf e=(1,0)\) and \(\boldsymbol\tau=(\cos\theta,\sin\theta)\),

\[
Q=\begin{pmatrix}-\cos2\theta&-\sin2\theta\\-\sin2\theta&\cos2\theta\end{pmatrix}
\begin{pmatrix}-1&0\\0&1\end{pmatrix}
=\begin{pmatrix}\cos2\theta&-\sin2\theta\\\sin2\theta&\cos2\theta\end{pmatrix}.
\]

This is a rotation by \(2\theta\). Perpendicular to the plane \(Q\) is the identity. Its symmetric part is thus \(\cos2\theta\) in the plane and 1 elsewhere, which is positive definite for \(\theta<45^\circ\).

The matrix \(Q|H|\) is similar to \(M=|H|^{1/2}Q|H|^{1/2}\), so the two share their eigenvalues. If \(M\mathbf z=\mu\mathbf z\), then

\[
\operatorname{Re}\mu=\frac{\mathbf z^\dagger\,\tfrac12(M+M^T)\,\mathbf z}{\mathbf z^\dagger\mathbf z}>0\qquad(\theta<45^\circ),
\]

because \(\tfrac12(M+M^T)\) is the positive definite symmetric part of \(Q\) between two factors \(|H|^{1/2}\). With short enough steps every small displacement then decays in the end, in any number of dimensions, although its length may grow at first.

In two dimensions the condition is also necessary. There

\[
\operatorname{tr}RH=(|\lambda_-|+\lambda_+)\cos2\theta,\qquad \det RH=|\lambda_-|\lambda_+>0 .
\]

Beyond \(45^\circ\) the trace is negative while the determinant stays positive, so both eigenvalues have negative real parts and the saddle repels. At \(45^\circ\) they are imaginary, and the linear motion neither grows nor decays in the limit of vanishing step length; with finite steps it grows.

When \(|\lambda_-|<\lambda_+\), as here, the condition is weaker than requiring the energy to curve downwards along the tangent. That would need \(\tan^2\theta<|\lambda_-|/\lambda_+\), or \(\theta<22.9^\circ\) in this example. To test the wider limit, the tangent was held fixed at \(40^\circ\) and then at \(50^\circ\) to \(\mathbf e\), and the image was started \(10^{-5}\) nm from the saddle. After 600 steps with \(\alpha=10^{-4}\) nm²/eV its distance had been multiplied by 0.0084 at \(40^\circ\) and by 64 at \(50^\circ\). At these angles the eigenvalues of \(RH\) are complex and the image spirals, so the factors depend on the side to which the tangent is turned; on the other side they are about 0.008 and 40.

At a nondegenerate minimum \(\det H>0\) and \(\det R=-1\), so \(\det RH<0\). Complex eigenvalues of a real matrix come in pairs with positive products, so at least one eigenvalue must be real and negative. The minimum is linearly unstable for the climbing image, whatever the tangent.

## Step length and stopping

One step multiplies an error component by \(1-\alpha\mu\). Decay requires

\[
|1-\alpha\mu|^2=1-2\alpha\operatorname{Re}\mu+\alpha^2|\mu|^2<1
\quad\Rightarrow\quad
\alpha<\frac{2\operatorname{Re}\mu}{|\mu|^2}
\]

for every eigenvalue, and the other images may impose a tighter limit. In the converged five-image band the tangent is \(1.2^\circ\) from \(\mathbf e\), and \(\mu=126.6\) and 709.2 eV/nm². The slower factor is \(1-0.0008\times126.6=0.8987\). When the climbing image was displaced by \(10^{-4}\) nm and the whole band allowed to move, the mean factor between steps 40 and 60 was also 0.8987. A tenfold reduction of the distance to the saddle thus takes about 22 steps. The energy error, which is quadratic in that distance, needs about half as many.

The force on the climbing image now gives an approximate upper limit to its energy error. Near the saddle \(\mathbf g\approx H\delta\mathbf r\), so

\[
V-V_s\approx\tfrac12\delta\mathbf r^TH\delta\mathbf r=\tfrac12\mathbf g^TH^{-1}\mathbf g,
\qquad
|V-V_s|\lesssim\frac{|\mathbf g|^2}{2\min|\lambda|}.
\]

At a force of 0.0974 eV/nm the second expression gives \(3.75\times10^{-5}\) eV. The actual error was \(-3.76\times10^{-5}\) eV, slightly larger in magnitude, because the limit holds only to quadratic order.

The procedure is then as follows.

1. Relax an ordinary band far enough for its tangent near the top to be reasonable.
2. At each step find the highest moving image and give it the force \(-R\mathbf g\); give the others the ordinary force.
3. Move all images and stop when every force is below the chosen tolerance.

For all four band sizes in the table, the climbing image reached the saddle energy to within rounding error. The five-image band needed 402 ordinary steps and 240 more with climbing. Its spacing is 0.0389 nm on the left of the saddle and 0.0531 nm on the right, since the free image no longer passes on a spring balance. The coarser side describes the path less finely, but the saddle energy does not suffer.

The guarantee is local. A poor starting band may lead to a different saddle from the one wanted, and convergence does not show that no lower pass exists. If the path crosses several maxima, the highest image locates one of them. The others are still found only as well as the spacing allows, and their errors can grow when climbing changes that spacing.

## The numbers beside a real hop

The model is patterned on interstitial zinc in GaAs, where neighbouring tetrahedral sites are inequivalent because one is surrounded by Ga and the other by As. The lattice constant and the masses used below are close to the real ones. The barrier, the site energy difference of 0.53 eV and the ring stiffness are model choices, not computed properties of GaAs.

In harmonic transition-state theory the rate is the thermal flux through the saddle divided by the population of the well. In mass-weighted coordinates, with well frequencies \(\omega_1,\omega_2\) and stable saddle frequency \(\omega_s\),

\[
k=\sqrt{\frac{k_BT}{2\pi}}\;\frac{\sqrt{2\pi k_BT}/\omega_s}{2\pi k_BT/(\omega_1\omega_2)}\;e^{-E_b/k_BT}
=\frac{\omega_1\omega_2}{2\pi\omega_s}\,e^{-E_b/k_BT}.
\]

Masses of 65 u for the atom and 72 u for the ring give a prefactor of 3.45 THz. At 1000 K, a rough diffusion-anneal temperature, \(k_BT=0.0862\) eV and \(k=3.0\times10^8\) s⁻¹. This is the model's rate for one hop direction out of the lower site; a real tetrahedral site has four such neighbours, and the atom's two transverse vibrations are not in the prefactor. The ordinary band's error would multiply this by \(\exp(0.0213/0.0862)=1.28\).

Other approximations can be set against that factor. Numerical integration of the Boltzmann factor over the well and along the line \(x=u_sL\) gives 0.984 of the harmonic rate, which combines anharmonicity with the choice of dividing line. Quantum harmonic partition functions and transmission through a parabolic barrier raise the harmonic rate by 0.3%.

With the chosen \(K\) and \(h\), the host ring matters far more. Holding the ring at \(y=0\) raises the barrier to 1.35 eV, which would lower the Boltzmann factor about 500 times. A real crystal has many more relaxing modes than this model. One further mode of the same stiffness, displaced by an assumed 0.01 nm at the saddle, would lower the barrier by \(\tfrac12(700)(0.01)^2=0.035\) eV and raise the Boltzmann factor by a factor of 1.5; any change in the prefactor is left out. Changes of charge state and recrossing of the barrier are not sized here. Nor is \(k\) a dopant diffusivity, since zinc in GaAs also exchanges between interstitial and lattice sites. Climbing removes the band's error in locating the saddle; errors in the energy surface remain.
